Stripe-domain energy with grounded electrodes behind dielectric gaps, part 2

A ferroelectric film fills |z| < d/2. Gaps of thickness t and relative permittivity ε_g separate it from grounded metals. When do stripe domains have a lower energy than a single domain, and what is their period? Units are SI, and energies F are per film area.

Assumptions: (a) the spontaneous polarization is ±P along z, with P fixed; (b) the walls are sharp and parallel to z, with period W along x; (c) the remaining response is linear, with film permittivities ε_x in the plane and ε_z across it; (d) there is no free charge in the film, in the gaps or on the film faces.

Write ε̄ = √(ε_xε_z), s = √(ε_x/ε_z) and k_n = 2πn/W. An up domain is centred at x = 0. The polarization has mean mP and harmonics P a_n cos(k_n x), which give the top-face potential the amplitudes A_n:

a_n = (4/(πn)) sin[πn(1 + m)/2],   (7)

A_n = P a_n/(ε0 S(k_n)).   (12)

The electrostatic energy, tested against a numerical grid solution, is

F = (P²/ε0){m²/S(0) + ½Σ a_n²/S(k_n)},
S(k) = k[ε_g coth(kt) + ε̄ coth(ksd/2)], S(0) = ε_g/t + 2ε_z/d.   (17)

For a single domain and for equal stripes, respectively,

F_1 = P²/(ε0S(0)),   (18)

F = (4P²W/(π³ε0)) Σ_odd n⁻³ / [ε_g coth(k_n t) + ε̄ coth(k_n sd/2)].   (11)

At height ζ above the film, the gap potential has amplitude Φ(ζ). With Φ(0) = A and displacement D entering the gap,

Y_ext = D/A = ε0 ε_g k coth(kt),
Z_ext = A/D = tanh(kt)/(ε0 ε_g k).   (3)

With wall energy γ per wall area, equal stripes have the total energy

F_tot = F + 2γd/W.   (19)

At equilibrium with finite t, F exceeds 2γd/W. For distant electrodes and a thick film, F = αW and

W² = 2γd/α = 4π³ε0(ε_g + ε̄)γd/(7ζ(3)P²).   (20)

There are κ_j > 0 and c_j ≥ 0, independent of k, with

1/S(k) = Σ c_j/(k² + κ_j²),   (21)

and for equal stripes

F = (P²/ε0) Σ (c_j/κ_j²)[1 − tanh(q_j)/q_j], q_j = κ_jW/4.   (22)

**Theorem 2.** Let t and d be finite and let P be fixed. Define

G = (4P²/(πε0)) ∫₀^∞ [1/S(0) − 1/S(k)] dk/k².   (23)

If G > γd, then F_tot has one minimum at a finite period, and it lies below the single-domain energy F_1. If G ≤ γd, equal stripes of every finite period have a higher energy than the single domain.

Proof. At k = 0, (21) gives Σ c_j/κ_j² = 1/S(0). The first term of (22) is thus F_1, and

F_tot − F_1 = (2/W)[γd − H(W)],
H(W) = (2P²/ε0) Σ (c_j/κ_j³) tanh(κ_jW/4).   (24)

To find H(∞), subtract (21) at k from its value at zero:

[1/S(0) − 1/S(k)]/k² = Σ c_j/[κ_j²(k² + κ_j²)].

The integral of 1/(k² + κ_j²) from zero to infinity is π/(2κ_j). So the integral in (23) equals (π/2)Σ c_j/κ_j³, and H(∞) = G. The integral is finite: its integrand is regular at k = 0, because S is even and smooth there, and it falls at least as fast as 1/k² at large k.

Since tanh is strictly concave for positive argument, H is strictly concave, and H(0) = 0. Differentiating (24),

d(F_tot − F_1)/dW = −(2/W²)[γd − M(W)], M = H − WH′.   (25)

The derivative M′ = −WH″ is positive, so M increases. Concavity gives 0 ≤ WH′ ≤ H, hence M → 0 for W → 0. It also gives (W/2)H′(W) ≤ H(W) − H(W/2), which tends to zero for W → ∞, hence M → G.

If G > γd, M crosses γd once. The energy falls before the crossing and rises after it. At the crossing H = γd + WH′ > γd, and by (24) the stripes lie below F_1. If G ≤ γd, then H < G ≤ γd at every finite W, and (24) is positive. ∎

G is the electrostatic energy that one isolated wall saves, per unit length of wall along the film. The theorem compares it with the cost γd of that wall. For large W, tanh u ≈ 1 − 2e^(−2u), and the mode with the smallest κ, called κ_1, gives

F_tot − F_1 ≈ (2/W)[γd − G + (4P²c_1/(ε0κ_1³)) e^(−κ_1W/2)].   (26)

The last term is positive, so distant walls repel each other over the range 1/κ_1. Close to the threshold, the period grows as (2/κ_1) ln[G/(G − γd)], up to slower terms.

**Corollary 2 (critical gap).** At fixed d, G increases with t, vanishes for t → 0 and grows without bound for t → ∞. There is therefore exactly one critical gap t_c, below which the single domain has the lower energy.

Proof. Differentiating (17) at fixed k,

∂(1/S)/∂t = ε_g[k/sinh(kt)]²/S(k)².

At k = 0 this becomes ε_g/[t²S(0)²]. The value at k = 0 is the larger one, because k/sinh(kt) < 1/t and because S increases with k. The integrand of (23) therefore increases with t. As t → 0 both 1/S(0) and 1/S(k) vanish, and the integrand stays below its value at any larger gap, so G → 0. For t → ∞, S(k) tends to 2ε_z/d + ε_gk + … at small k. The integrand then tends to ε_gd²/(4ε_z²k) near k = 0, whose integral diverges logarithmically. Since the integrand increases with t, G grows without bound. ∎

The comparison is made at fixed P. In a real film the field of the single-domain state can reduce P or destroy it, and the theorem does not cover that.

**Electrodes that screen imperfectly**

In a metal with screening length λ and background permittivity one, the potential obeys Φ″ = (k² + λ⁻²)Φ. It decays at the rate g = √(k² + λ⁻²), so the metal has the admittance ε0g. In the gap, the solution that meets this condition at ζ = t is proportional to

cosh[k(t − ζ)] + (g/(ε_gk)) sinh[k(t − ζ)].

Dividing the displacement −ε0ε_gΦ′ by Φ at ζ = 0, and writing T = tanh(kt), one finds

Y_ext = ε0ε_gk (g + ε_gkT)/(ε_gk + gT).   (27)

For g → ∞ this returns ε0ε_gk coth(kt). A sufficient condition for the ideal result is ε_gk/g ≪ tanh(kt). For a thin gap and kλ ≪ 1 it becomes t ≫ ε_gλ. If kt is large, the field hardly reaches the electrode, and the condition is not needed. A high gap permittivity therefore makes "grounded" harder to achieve.

**A barium titanate plate**

Take a plate of BaTiO3 with its polar axis along the normal and d = 10 μm. Rough room-temperature values are P = 25 μC/cm², γ = 10 mJ/m², ε_x = 2000 and ε_z = 100. The gaps are oxide layers with t = 40 nm and ε_g = 100. Then ε̄ = √(2000·100) = 447.2 and s = √20 = 4.472.

Minimizing (19) gives W = 408 nm, or 0.41 μm, so each domain is 204 nm wide. The fundamental has k_1 = 2π/408.2 nm = 0.01539 nm⁻¹ and k_1t = 0.616. Thus coth(k_1t) = 1.824 and tanh(k_1t) = 0.548. The exterior impedance is 0.402 V per μC/cm², which is 55 % of its value without electrodes. For n = 3 the factor tanh is already 0.95, and for n = 5 it is 0.996.

The film argument k_1sd/2 = 344 makes its coth equal to one. The denominator of the first term in (11) is

100·1.824 + 447.2 = 629.6,

against 547.2 for distant electrodes. The electrode nearly doubles the exterior admittance but raises the total by only 15 %, because the film takes most of the displacement.

With P²/ε0 = 7.06·10⁹ J/m³, the prefactor 4P²W/(π³ε0) is 371.7 J/m². The sum in (11) is

1/629.6 + 1/(27·552.3) + 1/(125·547.6) + … = 1.682·10⁻³,

so F = 0.625 J/m². The walls cost 2·0.010·10⁻⁵/(4.082·10⁻⁷) = 0.490 J/m². As derived above, this is less than F. The total, 1.12 J/m², lies well below the single-domain value of 2.80 J/m².

With everything but the gap thickness held fixed, the period is

t = 10 nm: W = 2527 nm
t = 20 nm: W = 609 nm
t = 40 nm: W = 408 nm
t = 80 nm: W = 353 nm
t = 160 nm: W = 339 nm
t → ∞: W = 338 nm, in agreement with (20).

For ideal electrodes the condition G = γd gives t_c = 6.4 nm. Scans of (19) over periods from 40 nm to 150 μm found no stripe state below the single domain at 0.9 t_c, and found one at 1.1 t_c.

These results assume a gap that insulates at any field. In the single-domain state the gap field is about 2.8 MV/cm, and at t = 10 nm the stripes still produce 2.6 MV/cm at a domain centre. Both exceed the rough breakdown field of 2 MV/cm assumed below. In a real gap, leakage or breakdown could then supply compensating charge, so t_c and the period at t = 10 nm describe the ideal model and are not predictions for a device.

**How far the example can be trusted**

Near the faces the example leaves the range in which a fixed P and a linear response can be trusted. At the centre of a domain, just inside the face, the field is 1.93 MV/cm. In the linear model it induces a polarization opposite to the spontaneous one and 0.68 times as large. The fundamental part of this field decays over 1/(k_1s) = 14.5 nm.

For a sense of scale, take the simplest double well, E = b(p³ − P²p), with b chosen to give the susceptibility ε_z − 1 at p = P. Its polarized state loses stability in an opposing field of P/[3√3 ε0(ε_z − 1)] = 0.55 MV/cm. BaTiO3 needs a more detailed energy function, but the film field is about 3.5 times this value. Assumption (a), a fixed P, is therefore not justified near the faces.

The induced in-plane polarization is larger still. At the face, halfway between the domain centre and a wall (x = W/8), the in-plane field is Σ k_nA_n sin(k_nx). With (12) this is

(4P/(√2 πε0)) [1/629.6 − 1/(3·552.3) − 1/(5·547.6) + 1/(7·547.2) + …] ≈ 0.23 MV/cm.

Multiplied by ε0(ε_x − 1), it gives an induced in-plane polarization of about 1.6 P. A linear permittivity is therefore doubtful near the faces in both directions. Doubling ε_z throughout the film moves W to 462 nm, which indicates the sensitivity but does not replace a nonlinear calculation.

The gap field at the film face, at the centre of a domain, is 0.89 MV/cm, about 0.45 of an assumed rough breakdown field of 2 MV/cm. It is not the largest field. At a sharp wall the in-plane field is a sum of terms k_nA_n, which fall only as 1/n and add with equal signs, so it diverges logarithmically. The ratio 0.45 therefore applies to domain centres only and does not show that the gap withstands the field near the walls. If the gap permittivity were halved by the field, W would be 351 nm.

The face potential of 3.36 V gives a mean gap field of 0.84 MV/cm. For an assumed barrier Φ_b = 1 eV and the free-electron mass m_e, the tunnelling exponent is

(2/ħ)∫√[2m_e(Φ_b − eEx)] dx = 4√(2m_e) Φ_b^(3/2)/(3ħeE) = 81.

The integral runs to the exit point Φ_b/(eE) = 12 nm, inside the gap. At the domain centres of the stripes at t = 40 nm, tunnelling through this barrier is negligible. The estimate does not carry over to the higher gap fields of the single domain or of thinner gaps, and conduction through defects is not covered. Nor does it show that the gap stays insulating. Thermionic emission over the same barrier at 300 K, with the free-electron Richardson constant of 120 A/(cm²K²), carries about 120·300²·e^(−38.7) ≈ 1.7·10⁻¹⁰ A/cm². That supplies a charge equal to P in about two days, and sooner once the image force lowers the barrier.

For λ = 0.05 nm, an assumed value, the electrodes act on the uniform mode like an extra gap ε_gλ = 5 nm. At t = 40 nm this changes W only to 394 nm. It matters much more for the threshold, since 5 nm is close to t_c. With no gap at all, such electrodes already give G/(γd) = 0.64, against zero for ideal ones. The figure of 6.4 nm thus belongs to ideal electrodes. Giving the walls a half-width of 1 nm leaves W at 408 nm.

Compared with real plates, the polarization and permittivities are of the right size for BaTiO3 near room temperature, but ε_x depends strongly on temperature and clamping. A gap permittivity of 100 is high; silicon dioxide has about 4. The absence of free charge is not expected in equilibrium either. The face potentials of neighbouring domains, +3.36 V and −3.36 V, differ by 6.7 V, while the band gap of BaTiO3 is only about 3.2 eV. With one common Fermi level, electrons or holes must then appear in the film and screen part of the bound charge. The periods and energies above therefore illustrate the ideal model and are not predictions for a real plate. If charge that follows the domains compensates 20 % of the face charge, P in (17) is replaced by 0.8P at unchanged γ, and W rises to 557 nm. A polarization 20 % lower on warming has the same effect if the other parameters stay fixed. Complete compensation removes the electrostatic reason for stripes. Ferroelastic 90° domains and branching of the stripes near the faces are also left out, and their effect on W has not been estimated. The numerical output lists the inputs of the example and its main results.

Computed values

```
largest energy error, grid vs series: 0.034 %
INPUTS (rough BaTiO3 plate, oxide gaps)
polarization P: 25 uC/cm2
wall energy gamma: 10 mJ/m2
film thickness d: 10 um
gap thickness t: 40 nm
permittivities eg, ex, ez: 100, 2000, 100
mean film permittivity sqrt(ex ez): 447.2
anisotropy s = sqrt(ex/ez): 4.472
EQUILIBRIUM
period W: 408.2 nm; domain width W/2: 204.1 nm
fundamental wavenumber k1: 0.01539 1/nm
film argument k1 s d/2: 344.2
n=1: k_n t 0.616, coth 1.8243, tanh 0.5481, Z_ext 0.4022 V/(uC/cm2)
n=3: k_n t 1.847, coth 1.0510, tanh 0.9515, Z_ext 0.2327 V/(uC/cm2)
n=5: k_n t 3.079, coth 1.0042, tanh 0.9958, Z_ext 0.1461 V/(uC/cm2)
electrostatic energy: 0.6253 J/m2
wall energy per film area: 0.4900 J/m2
total stripe energy: 1.1153 J/m2
single-domain energy: 2.8011 J/m2
PERIOD AGAINST GAP THICKNESS
t = 10 nm: W = 2527.0 nm
t = 20 nm: W = 608.6 nm
t = 40 nm: W = 408.2 nm
t = 80 nm: W = 352.9 nm
t = 160 nm: W = 339.1 nm
t infinite: W = 338.0 nm; closed form 338.0 nm
critical gap, ideal electrodes: 6.38 nm
NEGLECTED EFFECTS
potential at domain centre, film face: 3.355 V
gap field at film face, domain centre: 0.892 MV/cm
rough breakdown field assumed: 2.0 MV/cm
gap field / breakdown field: 0.45
film field at face, domain centre: 1.932 MV/cm
induced polarization / P there: 0.677
depth of that field 1/(k1 s): 14.5 nm
W if ez is doubled: 462.4 nm
W if eg is halved: 350.9 nm
W if P is 20 % lower: 556.6 nm
electrode screening length assumed: 0.05 nm
W with that screening: 393.7 nm
equivalent extra gap eg*lam: 5.0 nm
wall saving / wall cost, no gap, real electrode: 0.637
wall half-width assumed: 1.0 nm
W with smooth walls: 408.0 nm
tunnel barrier assumed: 1.0 eV
mean gap field: 0.839 MV/cm
tunnelling exponent: 81.4
```
